**Bias splitting of a soft mode: numerical test and film example**

The program tests the stiffnesses \(a+3bP^2\) along the bias and \(a+bP^2\) across it, where \(P\) is the soft-mode polarization and \(a\), \(b\) are the linear and quartic coefficients. It asserts that equilibria and stiffnesses obtained from numerical derivatives of the energy agree with these formulas, and that frequencies from time integration do too. For a wavevector perpendicular to the bias, it asserts that the frequency ratio rises over the scanned fields and has the derived weak- and strong-field behaviour, with limit \(\sqrt3\). Further assertions cover oblique wavevectors, cubic anisotropy, a sextic term, a series interface capacitance and the fluctuation force. For a 10 nm film with rough strontium titanate parameters at 300 K and 1 MV/cm, the output gives modes near 150 and 114 cm\(^{-1}\) and a ratio of 1.32. In the purely quartic model, coming within 5% of \(\sqrt3\) would take about 13 MV/cm, well above the rough breakdown field of 2 MV/cm. That figure is not a prediction for a real film: \(P\) would be about 52 μC/cm\(^2\), where a sextic term of the trial size used here is about as strong as the quartic one and lowers the required field to roughly 3.5 MV/cm. Other lines size several effects that the ideal model neglects.

## Check in Python

```python
"""Bias splitting of the soft transverse-optic pair in an isotropic paraelectric.

Result under test: F = a P^2/2 + b (P.P)^2/4 - E.P gives stiffnesses
a + 3 b P^2 (motion along the bias) and a + b P^2 (across it).  For a
wavevector perpendicular to the bias, the frequency ratio tends to sqrt(3).
Reduced symbols: y = P sqrt(b/a), e = E/E0, E0 = a^(3/2)/sqrt(b).
Stiffness is in units of a, and frequency in units of its zero-bias value.
Material inputs are rough typical values for a strontium titanate film.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq


def energy(y, field, cross=1.0, sextic=0.0, interface=0.0):
    """Reduced energy; cross=1 is isotropic, interface acts along z."""
    s = y @ y
    mixed = y[0]**2*y[1]**2 + y[1]**2*y[2]**2 + y[2]**2*y[0]**2
    return (s/2 + s*s/4 + (cross - 1)*mixed/2 + sextic*s**3/6
            + interface*y[2]**2/2 - field @ y)


def gradient(y, field, **terms):
    """Complex-step derivative of the energy."""
    step = 1e-30
    return np.array([energy(y + 1j*step*u, field, **terms).imag/step
                     for u in np.eye(3)])


def hessian(y, field, **terms):
    step = 1e-4*(1 + np.linalg.norm(y))
    h = np.array([(gradient(y + step*u, field, **terms)
                   - gradient(y - step*u, field, **terms))/(2*step)
                  for u in np.eye(3)])
    return (h + h.T)/2


def equilibrium(field, **terms):
    field = np.asarray(field, dtype=float)
    size = np.linalg.norm(field)
    if size == 0:
        return np.zeros(3)
    y = field/size*min(size, np.cbrt(size))
    for _ in range(80):
        change = np.linalg.solve(hessian(y, field, **terms),
                                 gradient(y, field, **terms))
        y = y - change
        if np.linalg.norm(change) < 1e-13*(1 + np.linalg.norm(y)):
            break
    assert np.max(np.abs(gradient(y, field, **terms))) < 1e-9*(1 + size)
    return y


def numeric_ratio(e, **terms):
    field = np.array([0.0, 0.0, e])
    h = hessian(equilibrium(field, **terms), field, **terms)
    return np.sqrt(h[2, 2]/h[0, 0])


def root_y(e):
    return 2/np.sqrt(3)*np.sinh(np.arcsinh(1.5*np.sqrt(3)*e)/3)


def ratio(e):
    x = root_y(e)**2
    return np.sqrt((1 + 3*x)/(1 + x))


# Equilibrium and stiffness for a bias in a general direction
direction = np.array([1.0, -2.0, 0.7])
direction /= np.linalg.norm(direction)
for e in (0.2, 1.5, 20.0):
    y_vec = equilibrium(e*direction)
    y = root_y(e)
    assert np.allclose(y_vec, y*direction, rtol=1e-8, atol=1e-10)
    found = np.linalg.eigvalsh(hessian(y_vec, e*direction))
    assert np.allclose(found, [1+y*y, 1+y*y, 1+3*y*y], rtol=1e-6)

# Frequencies from the equation of motion
bias = np.array([0.0, 0.0, 1.5])
rest = equilibrium(bias)


def along(t, state):
    return state[2] - rest[2]


def across(t, state):
    return state[0]


along.direction = across.direction = 1
start = np.r_[rest + np.array([1e-3, 0, 1e-3]), np.zeros(3)]
motion = solve_ivp(lambda t, s: np.r_[s[3:], -gradient(s[:3], bias)],
                   (0, 60), start, method="DOP853", rtol=1e-9, atol=1e-12,
                   events=(along, across))
measured = [2*np.pi*(len(t)-1)/(t[-1]-t[0]) for t in motion.t_events]
y = root_y(1.5)
assert np.allclose(measured, [np.sqrt(1+3*y*y), np.sqrt(1+y*y)], rtol=2e-4)

# Static response along and across the bias
kick = 1e-4
for axis, stiffness in ((2, 1+3*y*y), (0, 1+y*y)):
    extra = kick*np.eye(3)[axis]
    slope = (equilibrium(bias+extra)-equilibrium(bias-extra))[axis]/(2*kick)
    assert abs(slope*stiffness - 1) < 1e-6

# Limits, monotonic rise, and changes caused by other energy terms
scan = [numeric_ratio(e) for e in np.geomspace(0.01, 1e5, 40)]
assert np.all(np.diff(scan) > 0) and scan[-1] < np.sqrt(3)
assert abs((numeric_ratio(0.01)-1)/0.01**2 - 1) < 1e-3
assert abs((1-numeric_ratio(1e5)/np.sqrt(3))*1e5**(2/3) - 1/3) < 1e-3
assert abs(numeric_ratio(2.0) - np.sqrt(2)) < 1e-6
for cross in (0.5, 1.5):
    assert abs(numeric_ratio(1e5, cross=cross)-np.sqrt(3/cross)) < 3e-3
assert abs(numeric_ratio(1e8, sextic=1.0)-np.sqrt(5)) < 3e-3
test_y = equilibrium(bias, sextic=0.4)
test_h = hessian(test_y, bias, sextic=0.4)
assert abs(test_h[0, 0]*test_y[2]/bias[2] - 1) < 1e-6

# Bound charge of a longitudinal wave produces the opposing field
position = np.linspace(0, 2*np.pi, 4001)
wave = np.cos(position)
charge = -np.gradient(wave, position, edge_order=2)
opposing = cumulative_trapezoid(charge, position, initial=0)
opposing -= cumulative_trapezoid(opposing, position)[-1]/(2*np.pi)
assert np.max(np.abs(opposing + wave)) < 1e-4

# Rough film inputs, SI unless the name says otherwise
curie_constant, curie_temperature = 8.0e4, 35.0
temperature, quartic = 300.0, 8.0e9
soft_cm, width_cm = 90.0, 20.0
thickness, field_si = 10e-9, 1e8
background, breakdown = 5.0, 2e8
interface_capacitance = 1.0
barrier_ev, correlation, lattice = 0.9, 0.5e-9, 0.39e-9


def linear_stiffness(t):
    return (t-curie_temperature)/(sc.epsilon_0*curie_constant)


def field_unit(t):
    return linear_stiffness(t)**1.5/np.sqrt(quartic)


a = linear_stiffness(temperature)
e0 = field_unit(temperature)
e = field_si/e0
y = root_y(e)
x = y*y
polarization = y*np.sqrt(a/quartic)
assert abs((a*polarization+quartic*polarization**3)/field_si-1) < 1e-10
par_cm, perp_cm = soft_cm*np.sqrt(1+3*x), soft_cm*np.sqrt(1+x)
to_thz = 100*sc.c/1e12
assert abs(numeric_ratio(e)-par_cm/perp_cm) < 1e-6

# Oblique wavevectors with finite longitudinal stiffness
longitudinal = 1/(sc.epsilon_0*background*a)
field = np.array([0.0, 0.0, e])
base = hessian(equilibrium(field), field)
for angle in np.radians([0, 20, 45, 70, 90]):
    q = np.array([np.sin(angle), 0, np.cos(angle)])
    levels = np.linalg.eigvalsh(base + longitudinal*np.outer(q, q))
    projected = 1+x*(1+2*np.sin(angle)**2)
    # Gap between the longitudinal and transverse diagonal stiffnesses
    gap = longitudinal+2*x*np.cos(2*angle)
    assert gap > 0
    bound = (x*np.sin(2*angle))**2/gap
    candidates = levels[:2]
    assert np.min(np.abs(candidates-(1+x))) < 1e-6
    extraordinary = candidates.sum()-(1+x)
    assert -1e-6 <= projected-extraordinary <= bound+1e-6
    if abs(angle-np.pi/4) < 1e-12:
        oblique_ratio = np.sqrt(extraordinary/(1+x))
        oblique_error = 100*(projected-extraordinary)/projected

# Field for 95 percent of the limiting ratio
target = 0.95*np.sqrt(3)
target_x = (target**2-1)/(3-target**2)
target_e = np.sqrt(target_x)*(1+target_x)
assert abs(numeric_ratio(target_e)-target) < 1e-6

# Series interface capacitance at fixed total voltage
interface = 1/(a*interface_capacitance*thickness)
film_y = equilibrium(field, interface=interface)[2]
film_p = film_y*np.sqrt(a/quartic)
film_field = a*film_p+quartic*film_p**3
voltage = field_si*thickness
assert abs((film_field*thickness+film_p/interface_capacitance)/voltage-1) < 1e-8
zero_split = numeric_ratio(0.0, interface=interface)
assert abs(zero_split-np.sqrt(1+interface)) < 1e-6
interface_ratio = numeric_ratio(e, interface=interface)

# Classical one-loop fluctuations of the two transverse branches
cutoff = (6*np.pi**2)**(1/3)*correlation/lattice
nodes, weights = np.polynomial.legendre.leggauss(80)
u = (nodes+1)*cutoff/2
wu = weights*cutoff/2*u*u
cosine, wc = (nodes+1)/2, weights/2
shape = 1+2*(1-cosine**2)
strength = sc.k*temperature*quartic/(2*np.pi**2*a*a*correlation**3)


def loop_force(x_value):
    """Fluctuation force divided by y."""
    ordinary = 1/(1+x_value+u*u)
    mixed = (shape/(1+x_value*shape+u[:, None]**2)) @ wc
    return strength*(wu @ (ordinary+mixed))


def loop_energy(y_value):
    """Log determinant using the transversely projected Hessian."""
    h = hessian(np.array([0.0, 0.0, y_value]), np.zeros(3))
    total = 0.0
    for c, weight in zip(cosine, wc):
        s = np.sqrt(1-c*c)
        basis = np.array([[0, 1, 0], [c, 0, -s]])
        values = np.linalg.eigvalsh(basis @ h @ basis.T)
        total += weight*(wu @ np.log(values[:, None]+u*u).sum(axis=0))
    return strength*total/2


loop_slope = (loop_energy(y+1e-3)-loop_energy(y-1e-3))/(2e-3*y)
assert abs(loop_slope/loop_force(x)-1) < 1e-5
loop_zero = loop_force(0.0)
loop_quartic = (loop_force(1e-4)-loop_force(-1e-4))/2e-4


def corrected_field(y_value):
    z = y_value**2
    return y_value*(1+z+loop_force(z)-loop_zero-loop_quartic*z)


loop_y = brentq(lambda v: corrected_field(v)-e, 0, e+1)
parallel = (corrected_field(loop_y+1e-4)-corrected_field(loop_y-1e-4))/2e-4
loop_ratio = np.sqrt(parallel*loop_y/e)

# Linewidth, emission over the barrier, and tunnelling through it
resolved_e = brentq(lambda v: soft_cm*(np.sqrt(1+3*root_y(v)**2)
                    - np.sqrt(1+root_y(v)**2))-width_cm, 1e-6, 10)
lowering = np.sqrt(sc.e*field_si/(4*np.pi*sc.epsilon_0*background))
richardson = 4*np.pi*sc.e*sc.m_e*sc.k**2/sc.h**3
emission = richardson*temperature**2*np.exp(
    -(barrier_ev-lowering)*sc.e/(sc.k*temperature))/1e4
tunnel_exponent = (4*np.sqrt(2*sc.m_e)*(barrier_ev*sc.e)**1.5
                   / (3*sc.hbar*sc.e*field_si))
distance = np.linspace(0, barrier_ev/field_si, 20001)
decay = 2*np.sqrt(2*sc.m_e*sc.e*np.maximum(
    barrier_ev-field_si*distance, 0))/sc.hbar
assert abs(cumulative_trapezoid(decay, distance)[-1]/tunnel_exponent-1) < 1e-4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Rough Curie constant", curie_constant, "K")
show("Rough Curie temperature", curie_temperature, "K")
show("Film temperature", temperature, "K")
show("Zero-bias soft susceptibility", 1/(sc.epsilon_0*a))
show("Linear stiffness a", a, "V m/C")
show("Rough quartic coefficient b", quartic, "V m^5/C^3")
show("Rough zero-bias soft mode", soft_cm, "cm^-1")
show("Film thickness", thickness*1e9, "nm")
show("Internal field", field_si/1e8, "MV/cm")
show("Ideal film voltage", voltage, "V")
show("Field scale E0", e0/1e8, "MV/cm")
show("Reduced field e", e)
show("Reduced polarization y", y)
show("Polarization", polarization*100, "uC/cm2")
show("Parallel frequency", par_cm, "cm^-1")
show("Parallel frequency converted", par_cm*to_thz, "THz")
show("Perpendicular frequency", perp_cm, "cm^-1")
show("Perpendicular frequency converted", perp_cm*to_thz, "THz")
show("Splitting", par_cm-perp_cm, "cm^-1")
show("Frequency ratio", ratio(e))
show("Parallel soft susceptibility", 1/(sc.epsilon_0*a*(1+3*x)))
show("Perpendicular soft susceptibility", 1/(sc.epsilon_0*a*(1+x)))
for mv in (0.1, 0.5, 2.0, 10.0, 100.0):
    show(f"Model ratio at {mv:g} MV/cm", ratio(mv*1e8/e0))
show("Limiting ratio sqrt(3)", np.sqrt(3))
show("Quartic-model field for 95% of limit, 300 K", target_e*e0/1e8, "MV/cm")
show("Rough breakdown field", breakdown/1e8, "MV/cm")
show("Ratio at 1 MV/cm, 120 K", ratio(field_si/field_unit(120)))
show("Quartic-model field for 95% of limit, 120 K", target_e*field_unit(120)/1e8, "MV/cm")
show("Ratio at 1 MV/cm, 358 K", ratio(field_si/field_unit(358)))
show("Rough interface capacitance", interface_capacitance*100, "uF/cm2")
show("Zero-bias ratio with interface", zero_split)
show("Film field with interface at same voltage", film_field/1e8, "MV/cm")
show("Ratio with interface at same voltage", interface_ratio)
for cross in (0.5, 1.5):
    show(f"Ratio, cross-coupling factor {cross}", numeric_ratio(e, cross=cross))
    show(f"Limit, cross-coupling factor {cross}", np.sqrt(3/cross))
show("Ratio with sextic force 10% of quartic at unperturbed P",
     numeric_ratio(e, sextic=0.1/x))
show("Rough background permittivity", background)
show("Ratio for q at 45 degrees to bias", oblique_ratio)
show("Projection error in stiffness at 45 degrees", oblique_error, "%")
show("Rough mode linewidth", width_cm, "cm^-1")
show("Field where splitting equals linewidth", resolved_e*e0/1e8, "MV/cm")
show("Rough electron barrier", barrier_ev, "eV")
show("Schottky barrier lowering", lowering, "eV")
show("Schottky emission, free-electron mass", emission, "A/cm2")
show("Tunnelling exponent, free-electron mass", tunnel_exponent)
show("Rough correlation length", correlation*1e9, "nm")
show("Rough lattice length for cutoff", lattice*1e9, "nm")
show("One-loop ratio, low-field a and b fixed", loop_ratio)
print("verified")
```

Output:

```
Rough Curie constant: 8e+04 K
Rough Curie temperature: 35 K
Film temperature: 300 K
Zero-bias soft susceptibility: 301.9
Linear stiffness a: 3.741e+08 V m/C
Rough quartic coefficient b: 8e+09 V m^5/C^3
Rough zero-bias soft mode: 90 cm^-1
Film thickness: 10 nm
Internal field: 1 MV/cm
Ideal film voltage: 1 V
Field scale E0: 0.809 MV/cm
Reduced field e: 1.236
Reduced polarization y: 0.7734
Polarization: 16.73 uC/cm2
Parallel frequency: 150.5 cm^-1
Parallel frequency converted: 4.51 THz
Perpendicular frequency: 113.8 cm^-1
Perpendicular frequency converted: 3.411 THz
Splitting: 36.67 cm^-1
Frequency ratio: 1.322
Parallel soft susceptibility: 108
Perpendicular soft susceptibility: 188.9
Model ratio at 0.1 MV/cm: 1.015
Model ratio at 0.5 MV/cm: 1.181
Model ratio at 2 MV/cm: 1.45
Model ratio at 10 MV/cm: 1.628
Model ratio at 100 MV/cm: 1.709
Limiting ratio sqrt(3): 1.732
Quartic-model field for 95% of limit, 300 K: 13.37 MV/cm
Rough breakdown field: 2 MV/cm
Ratio at 1 MV/cm, 120 K: 1.579
Quartic-model field for 95% of limit, 120 K: 2.428 MV/cm
Ratio at 1 MV/cm, 358 K: 1.261
Rough interface capacitance: 100 uF/cm2
Zero-bias ratio with interface: 1.126
Film field with interface at same voltage: 0.8482 MV/cm
Ratio with interface at same voltage: 1.356
Ratio, cross-coupling factor 0.5: 1.467
Limit, cross-coupling factor 0.5: 2.449
Ratio, cross-coupling factor 1.5: 1.214
Limit, cross-coupling factor 1.5: 1.414
Ratio with sextic force 10% of quartic at unperturbed P: 1.357
Rough background permittivity: 5
Ratio for q at 45 degrees to bias: 1.171
Projection error in stiffness at 45 degrees: 0.2698 %
Rough mode linewidth: 20 cm^-1
Field where splitting equals linewidth: 0.5419 MV/cm
Rough electron barrier: 0.9 eV
Schottky barrier lowering: 0.1697 eV
Schottky emission, free-electron mass: 5.829e-06 A/cm2
Tunnelling exponent, free-electron mass: 58.32
Rough correlation length: 0.5 nm
Rough lattice length for cutoff: 0.39 nm
One-loop ratio, low-field a and b fixed: 1.35
verified
```
